# How Large Is the Ring-Torsion Frequency of Ferrocene?: a numerical check

```python
# Result under test: two coaxial rigid rings with torsional potential
#   V(phi) = (V5/2)(1 - cos 5 phi),  reduced moment I = I1 I2/(I1 + I2)
# have the harmonic wavenumber  nu = 5 sqrt(V5/(2 I)) / (2 pi c).
# V5: full barrier; phi: relative ring angle; B = hbar^2/(2 I) in cm^-1.
# Ferrocene inputs: V5 = 3.8 kJ/mol, I = 57 amu angstrom^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import ellipk, erfc, i0e, mathieu_a, mathieu_b

FOLD = 5
barrier_kj = 3.8
moment_amu = 57.0
temperature = 350.0
AMU_A2 = const.atomic_mass * 1e-20
CM = const.h * const.c * 100.0          # joule per cm^-1


def harmonic_cm(barrier_joule, moment_si):
    omega = FOLD * np.sqrt(barrier_joule / (2 * moment_si))
    return omega / (2 * np.pi * const.c * 100)


def potential(phi, v5, v10=0.0):
    return v5 / 2 * (1 - np.cos(5 * phi)) + v10 / 2 * (1 - np.cos(10 * phi))


V_J = barrier_kj * 1e3 / const.N_A
I_SI = moment_amu * AMU_A2
V = V_J / CM
B = const.hbar**2 / (2 * I_SI) / CM
nu = harmonic_cm(V_J, I_SI)
omega = 2 * np.pi * const.c * 100 * nu
stiffness = FOLD**2 * V_J / 2
assert abs(nu - 48) < 1.0

# Normal mode from atomic positions, with the metal on the axis
cc_bond, ch_bond = 1.43, 1.08           # rough bond lengths, angstrom
r_c = cc_bond / (2 * np.sin(np.pi / 5))
r_h = r_c + ch_bond
mass_c, mass_h, mass_d, mass_fe = 12.011, 1.008, 2.014, 55.845


def positions(angles):
    points = []
    for angle, height in zip(angles, (1.65, -1.65)):
        for radius in (r_c, r_h):
            for j in range(5):
                a = angle + 2 * np.pi * j / 5
                points.append([radius * np.cos(a), radius * np.sin(a), height])
    points.append([0.0, 0.0, 0.0])
    return np.array(points)


def torsion_from_atoms(hydrogen_top, hydrogen_bottom):
    masses = np.array([mass_c] * 5 + [hydrogen_top] * 5
                      + [mass_c] * 5 + [hydrogen_bottom] * 5 + [mass_fe])
    step = 1e-3
    unit = np.eye(2) * step
    deriv = [(positions(u) - positions(-u)) / (2 * step) for u in unit]
    metric = np.array([[np.sum(masses[:, None] * p * q) for q in deriv]
                       for p in deriv])

    def energy(a):
        return potential(a[0] - a[1], V_J)
    hess = np.array([[(energy(p + q) - energy(p - q) - energy(q - p)
                       + energy(-p - q)) / (4 * step**2) for q in unit]
                     for p in unit])
    # Scaled to units of the barrier for a well-conditioned eigenproblem
    eigen = eigh(hess / V_J, metric, eigvals_only=True)
    assert abs(eigen[0]) < 1e-6 * eigen[1]
    return np.sqrt(eigen[1] * V_J / AMU_A2) / (2 * np.pi * const.c * 100)


ring_h = 5 * (mass_c * r_c**2 + mass_h * r_h**2)
ring_d = 5 * (mass_c * r_c**2 + mass_d * r_h**2)
reduced_geom = ring_h / 2
reduced_mixed = ring_h * ring_d / (ring_h + ring_d)
nu_geom = torsion_from_atoms(mass_h, mass_h)
nu_mixed = torsion_from_atoms(mass_h, mass_d)
assert abs(nu_geom / harmonic_cm(V_J, reduced_geom * AMU_A2) - 1) < 1e-4
assert abs(nu_mixed / harmonic_cm(V_J, reduced_mixed * AMU_A2) - 1) < 1e-4
assert abs(reduced_geom / moment_amu - 1) < 0.02


# Classical trajectory: quarter period from rest to the minimum
def trajectory_cm(amplitude):
    accel = FOLD * V_J / (2 * I_SI) * 1e-24     # per ps^2

    def crossing(t, y):
        return y[0]
    crossing.terminal = True
    run = solve_ivp(lambda t, y: [y[1], -accel * np.sin(FOLD * y[0])],
                    (0, 5), [amplitude, 0.0], events=crossing,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    period = 4 * run.t_events[0][0] * 1e-12
    return 1 / (period * const.c * 100)


assert abs(trajectory_cm(np.radians(0.5)) / nu - 1) < 3e-4
swing_deg = 15.0
nu_swing = trajectory_cm(np.radians(swing_deg))
modulus = np.sin(FOLD * np.radians(swing_deg) / 2)**2
assert abs(nu_swing / (nu * np.pi / (2 * ellipk(modulus))) - 1) < 1e-6


# Quantum levels in free-rotor functions exp(i m phi), m = 5 j + shift
def hamiltonian(v, shift, jmax):
    m = FOLD * np.arange(-jmax, jmax + 1) + shift
    side = np.full(2 * jmax, -v / 4)
    return np.diag(B * m**2 + v / 2) + np.diag(side, 1) + np.diag(side, -1)


def levels(v, shift=0.0, jmax=25):
    return np.linalg.eigvalsh(hamiltonian(v, shift, jmax))


def quartic_level(barrier, v):
    return (FOLD * np.sqrt(barrier * B) * (v + 0.5)
            - FOLD**2 * B / 16 * (2 * v * v + 2 * v + 1))


ladder = levels(V)
spacings = np.diff(ladder[:6])
fundamental = spacings[0]
first_order = nu - FOLD**2 * B / 4
assert abs(nu - FOLD * np.sqrt(V * B)) < 1e-8 * nu
assert abs(fundamental - first_order) < 0.15
assert np.all(np.diff(spacings) < 0)
residuals = []
for factor in (1, 4):
    gaps = np.diff(levels(factor * V)[:2])
    residuals.append(FOLD * np.sqrt(factor * V * B) - FOLD**2 * B / 4 - gaps[0])
assert 1.85 < residuals[0] / residuals[1] < 2.3
# The quartic shift is tested at a high barrier, where later terms are small;
# at the actual barrier the next term of the expansion is included.
q = V / (FOLD**2 * B)
high_ladder = levels(100 * V, 0.0, 50)
for v in range(3):
    assert abs(high_ladder[v] - quartic_level(100 * V, v)) < 0.05
    s = 2 * v + 1
    next_term = -FOLD**2 * B / 4 * (s**3 + 3 * s) / (128 * np.sqrt(q))
    assert abs(ladder[v] - quartic_level(V, v) - next_term) < 0.08
quartic_error = quartic_level(V, 2) - ladder[2]
mathieu_gap = FOLD**2 * B / 4 * (mathieu_b(2, q) - mathieu_a(0, q))
assert abs(mathieu_gap - fundamental) < 1e-4
basis_shift = abs(np.diff(levels(V, 0.0, 8)[:2])[0] - fundamental)
assert basis_shift < 1e-3
widths = np.abs(levels(V, 2.5)[:2] - ladder[:2])
assert widths[0] < widths[1] < 1e-4

# Zero-point swing from the ground-state average of cos(5 phi)
ground = np.linalg.eigh(hamiltonian(V, 0.0, 25))[1][:, 0]
mean_cos = np.sum(ground[1:] * ground[:-1])
rms_zero = np.sqrt(B / nu)
assert abs(np.sqrt(-2 * np.log(mean_cos)) / FOLD / rms_zero - 1) < 0.04

# Second cosine term: same barrier, different curvature
step = 1e-3
grid = np.linspace(0, 2 * np.pi / 5, 2001)
nu_shape = {}
for part in (-0.05, 0.05):
    curve = (potential(step, V, part * V) + potential(-step, V, part * V)
             - 2 * potential(0.0, V, part * V)) / step**2
    nu_shape[part] = np.sqrt(2 * B * curve)
    assert abs(np.ptp(potential(grid, V, part * V)) / V - 1) < 1e-5
    assert abs(nu_shape[part] / (nu * np.sqrt(1 + 4 * part)) - 1) < 1e-4

# Thermal behaviour: quantum sums against classical phase-space integrals
kT = const.k * temperature / CM


def all_states(jmax):
    return np.concatenate([levels(V, s, jmax) for s in range(FOLD)])


states = all_states(25)
weights = np.exp(-states / kT)
z_quantum = weights.sum()
z_shift = abs(np.exp(-all_states(35) / kT).sum() / z_quantum - 1)
assert z_shift < 1e-6
z_classical = np.sqrt(np.pi * kT / B) * i0e(V / (2 * kT))
assert abs(z_quantum / z_classical - 1) < 0.003
z_harmonic = FOLD / (2 * np.sinh(nu / (2 * kT)))
free_error = const.R * temperature * np.log(z_quantum / z_harmonic) / 1e3
above = weights[states > V].sum() / z_quantum
edge = np.pi / FOLD


def boltzmann(p):
    return np.exp(-potential(p, V) / kT)


norm = quad(boltzmann, -edge, edge)[0]
above_classical = quad(lambda p: boltzmann(p) * erfc(np.sqrt(
    max(V - potential(p, V), 0.0) / kT)), -edge, edge)[0] / norm
assert abs(above - above_classical) < 0.05
count_below = int(np.sum(states < V))
count_action = 4 / (FOLD * np.pi) * np.sqrt(V / B)
assert abs(count_below / FOLD - count_action) < 0.6
rms_harm = np.sqrt(kT / (FOLD**2 * V / 2))
rms_true = np.sqrt(quad(lambda p: p * p * boltzmann(p), -edge, edge)[0] / norm)
assert rms_true > rms_harm > rms_zero

print(f"Barrier input: {barrier_kj:.1f} kJ/mol")
print(f"Reduced moment input: {moment_amu:.1f} amu A^2")
print(f"Barrier per molecule: {V_J:.4e} J")
print(f"Barrier as wavenumber: {V:.1f} cm^-1")
print(f"Reduced moment in SI: {I_SI:.4e} kg m^2")
print(f"Torsional stiffness k: {stiffness:.4e} J/rad^2")
print(f"Angular frequency: {omega:.4e} rad/s")
print(f"HARMONIC WAVENUMBER: {nu:.2f} cm^-1")
print(f"Harmonic quantum: {nu * CM / const.e * 1e3:.2f} meV")
print(f"Rotational constant B: {B:.4f} cm^-1")
print(f"Wrong result with one ring's moment: "
      f"{harmonic_cm(V_J, 2 * I_SI):.2f} cm^-1")
print(f"Rough C-C and C-H lengths: {cc_bond:.2f}, {ch_bond:.2f} A")
print(f"Carbon and hydrogen radii: {r_c:.3f}, {r_h:.3f} A")
print(f"One-ring moment from geometry: {ring_h:.1f} amu A^2")
print(f"Reduced moment from geometry: {reduced_geom:.1f} amu A^2")
print(f"Wavenumber with that moment: {nu_geom:.2f} cm^-1")
for scale in (0.9, 1.1):
    print(f"Wavenumber, barrier times {scale:.1f}: "
          f"{harmonic_cm(scale * V_J, I_SI):.2f} cm^-1")
print(f"Quartic correction to 0-1 spacing: {-FOLD**2 * B / 4:.2f} cm^-1")
print(f"0-1 spacing, first-order formula: {first_order:.2f} cm^-1")
print(f"0-1 spacing, diagonalization: {fundamental:.2f} cm^-1")
print(f"Quartic formula too high for level v=2 by: {quartic_error:.2f} cm^-1")
for v, gap in enumerate(spacings):
    print(f"Level spacing {v}-{v + 1}: {gap:.1f} cm^-1")
print(f"Basis shift of 0-1 spacing (17 to 51 functions): "
      f"{basis_shift:.1e} cm^-1")
print(f"Tunnelling width, v=0: {widths[0]:.1e} cm^-1")
print(f"Tunnelling width, v=1: {widths[1]:.1e} cm^-1")
for part, value in nu_shape.items():
    print(f"Harmonic wavenumber, V10/V5 = {part:+.2f}: {value:.2f} cm^-1")
print(f"Classical wavenumber at {swing_deg:.0f} deg swing: {nu_swing:.2f} cm^-1")
print(f"Source temperature (rough): {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.1f} cm^-1")
print(f"Barrier divided by kT: {V / kT:.2f}")
print(f"Zero-point rms angle, harmonic: {np.degrees(rms_zero):.2f} deg")
print(f"Thermal rms angle, harmonic: {np.degrees(rms_harm):.1f} deg")
print(f"Thermal rms angle, cosine well: {np.degrees(rms_true):.1f} deg")
print(f"Inflection angle: {np.degrees(np.pi / (2 * FOLD)):.1f} deg")
print(f"States below barrier, all five wells: {count_below}")
print(f"Classical state count per well: {count_action:.2f}")
print(f"Population above barrier, quantum: {100 * above:.1f} %")
print(f"Population above barrier, classical: {100 * above_classical:.1f} %")
print(f"Partition function, hindered quantum: {z_quantum:.2f}")
print(f"Partition function, hindered classical: {z_classical:.2f}")
print(f"Partition function, five harmonic wells: {z_harmonic:.2f}")
print(f"Relative basis shift of partition function: {z_shift:.1e}")
print(f"Harmonic free energy too high by: {free_error:.2f} kJ/mol")
print("all tests passed")
```

Printed output:

```
Barrier input: 3.8 kJ/mol
Reduced moment input: 57.0 amu A^2
Barrier per molecule: 6.3100e-21 J
Barrier as wavenumber: 317.7 cm^-1
Reduced moment in SI: 9.4651e-46 kg m^2
Torsional stiffness k: 7.8876e-20 J/rad^2
Angular frequency: 9.1287e+12 rad/s
HARMONIC WAVENUMBER: 48.46 cm^-1
Harmonic quantum: 6.01 meV
Rotational constant B: 0.2957 cm^-1
Wrong result with one ring's moment: 34.27 cm^-1
Rough C-C and C-H lengths: 1.43, 1.08 A
Carbon and hydrogen radii: 1.216, 2.296 A
One-ring moment from geometry: 115.4 amu A^2
Reduced moment from geometry: 57.7 amu A^2
Wavenumber with that moment: 48.16 cm^-1
Wavenumber, barrier times 0.9: 45.98 cm^-1
Wavenumber, barrier times 1.1: 50.83 cm^-1
Quartic correction to 0-1 spacing: -1.85 cm^-1
0-1 spacing, first-order formula: 46.61 cm^-1
0-1 spacing, diagonalization: 46.54 cm^-1
Quartic formula too high for level v=2 by: 0.36 cm^-1
Level spacing 0-1: 46.5 cm^-1
Level spacing 1-2: 44.5 cm^-1
Level spacing 2-3: 42.3 cm^-1
Level spacing 3-4: 39.8 cm^-1
Level spacing 4-5: 37.1 cm^-1
Basis shift of 0-1 spacing (17 to 51 functions): 1.2e-06 cm^-1
Tunnelling width, v=0: 3.1e-09 cm^-1
Tunnelling width, v=1: 3.0e-07 cm^-1
Harmonic wavenumber, V10/V5 = -0.05: 43.35 cm^-1
Harmonic wavenumber, V10/V5 = +0.05: 53.09 cm^-1
Classical wavenumber at 15 deg swing: 43.31 cm^-1
Source temperature (rough): 350 K
Thermal energy kT: 243.3 cm^-1
Barrier divided by kT: 1.31
Zero-point rms angle, harmonic: 4.48 deg
Thermal rms angle, harmonic: 14.2 deg
Thermal rms angle, cosine well: 16.6 deg
Inflection angle: 18.0 deg
States below barrier, all five wells: 41
Classical state count per well: 8.35
Population above barrier, quantum: 26.5 %
Population above barrier, classical: 25.8 %
Partition function, hindered quantum: 29.34
Partition function, hindered classical: 29.36
Partition function, five harmonic wells: 25.06
Relative basis shift of partition function: 4.4e-10
Harmonic free energy too high by: 0.46 kJ/mol
all tests passed
```
